Why H2/H2O beats O2 in scale pores at low oxygen activity

**Definitions and conventions**

A straight pore of length L and diameter d runs through an oxide scale from wall 1, where the oxygen activity is higher, to wall 2, where it is lower. The activity at a wall is stated through the O2 pressure in equilibrium with it, p1 or p2, with p0 = 1 bar as the standard pressure. The coordinate x runs from wall 1 to wall 2. Fluxes J count moles of oxygen atoms per pore area and time, positive along x.

The pore is filled mainly with N2, which has no net flux. H2, H2O and O2 are dilute in it. Their partial pressures are h, w and o, and their pore diffusivities are D_H, D_w and D_O. The temperature T is uniform, the state is steady, and each wall is in equilibrium with the gas touching it. No hydrogen enters or leaves the walls on balance. The side surface of the pore is taken as inert, so oxygen is exchanged only at the two walls. The hydrogen-bearing gas is measured by P_h = h1 + w1, its pressure at wall 1. Rg is the gas constant; R without a subscript is the ratio w/h.

Two routes are compared between the same two walls: O2 diffusing alone, and H2O diffusing inward while H2 returns. In the second route, H2 takes oxygen from the oxide at wall 1, and the resulting H2O gives it up at wall 2.

**Contribution 1: what the wall activity fixes**

For H2 + ½ O2 = H2O, equilibrium requires μ_H2 + ½ μ_O2 = μ_H2O. Inserting μ_i = μ_i° + Rg T ln(p_i/p0) for each ideal gas and collecting the logarithms gives

R = w/h = K √(o/p0),  K = exp(−ΔG/(Rg T)),

where ΔG = μ_H2O° − μ_H2° − ½ μ_O2° is the standard Gibbs energy of the reaction.

The activity fixes the O2 pressure itself, but only the ratio of H2O to H2. The amount of these two gases is set separately, by P_h. This is the root of the difference between the routes: at low activity O2 must be scarce, while H2 and H2O together need not be.

**Contribution 2: molecular mobility**

A dilute molecule loses its momentum along the pore to N2 and to the wall. Taking the two friction forces as independent and proportional to its flux, the resistances add. This is an interpolation when, as here, the mean free path is comparable to the pore diameter:

1/D_i = 1/D_iN2 + 1/D_Ki.

The wall part follows from free flights in a long tube with diffuse reflection. Let u be the cosine of the angle between a flight and the axis, and φ the angle of its transverse part from the inward normal. The transverse chord is d cos φ, so the flight length is l = d cos φ/√(1−u²), and its axial part is z = u l. The cosine law gives the weight √(1−u²) cos φ du dφ/π, with −1 < u < 1 and −π/2 < φ < π/2. Therefore

⟨l⟩ = (d/π) ∫cos²φ dφ ∫du = (d/π)(π/2)(2) = d,

⟨z²⟩ = (d²/π) ∫cos³φ dφ ∫u²/√(1−u²) du = (d²/π)(4/3)(π/2) = 2d²/3.

Molecules leave the wall with speeds weighted by v, so the mean of 1/v is 1/v̄, where v̄ is the ordinary mean speed. The mean flight time is d/v̄. Successive axial steps are independent and symmetric, hence

D_K = ⟨z²⟩/(2⟨t⟩) = (2d²/3)/(2d/v̄) = d v̄/3.

The example is a pore with d = 1 µm and L = 20 µm at 1273 K and 1 bar. Rough diffusivities in N2 are 10, 3.3 and 2.6 cm²/s for H2, H2O and O2. The wall terms are 12.2, 4.1 and 3.1 cm²/s. Adding resistances gives

D_H = 5.49,  D_w = 1.82,  D_O = 1.41 cm²/s.

H2O is thus more mobile than O2 by a factor of only 1.3. Mobility cannot explain a large difference in flux.

**Contribution 3: the O2 route**

In a steady state without reaction in the gas, the O2 pressure falls linearly. Each molecule carries two atoms, so

J_O2 = 2 D_O (p1 − p2)/(Rg T L).

Since p2 cannot be negative, J_O2 is at most 2 D_O p1/(Rg T L). A low activity at wall 1 therefore caps this flux, however large the ratio of the two wall activities.

**Contribution 4: the carrier route**

The molar fluxes of H2O and H2 are −(D_w/Rg T) dw/dx and −(D_H/Rg T) dh/dx. Each molecule holds two hydrogen atoms, so zero net hydrogen flux means that these fluxes sum to zero. Integration gives

D_H h + D_w w = C, the same at every x.

At a wall w = R h, so h = C/(D_H + D_w R) and w = C R/(D_H + D_w R). One H2O carries one oxygen atom, and the flux is

J_c = D_w (w1 − w2)/(Rg T L)
 = [D_w C/(Rg T L)] [R1/(D_H + D_w R1) − R2/(D_H + D_w R2)].

Over a common denominator the products D_w R1 R2 cancel in the numerator, leaving D_H (R1 − R2). The constant follows from P_h = h1(1 + R1):

C = P_h (D_H + D_w R1)/(1 + R1).

Its factor D_H + D_w R1 cancels one factor below the line, so

J_c = P_h D_w D_H (R1 − R2)/[Rg T L (1 + R1)(D_H + D_w R2)].

When both routes are open, a reaction between H2 and O2 inside the pore moves oxygen between the carriers without creating any. The total oxygen flux, −(1/Rg T) d(D_w w + 2 D_O o)/dx, is then uniform, and so is D_H h + D_w w. Integrating from wall to wall gives J_c + J_O2 in this dilute model, whatever the reaction rate. The two contributions can therefore be weighed separately.

**Weighing the two fluxes**

From contribution 1, o = p0 R²/K² at each wall, so

p1 − p2 = (p0/K²)(R1 − R2)(R1 + R2).

Dividing J_c by J_O2 cancels Rg T L and R1 − R2:

G = J_c/J_O2 = P_h K² D_w D_H/[2 D_O p0 (R1 + R2)(1 + R1)(D_H + D_w R2)].

Equivalently, directly from the two diffusion laws,

G = (D_w/D_O) × (w1 − w2)/[2(p1 − p2)].

The first factor is mobility; the second is the available pressure difference.

Two limits show which molecule restricts the carrier. P_h and the ratio of the wall activities are held fixed.

*Dry limit, R ≪ 1.* The hydrogen-bearing gas is mostly H2, and H2O is scarce:

G ≈ P_h K² D_w/[2 D_O p0 (R1 + R2)].

Since R varies as the square root of the O2 pressure, G varies as its power −1/2. Both fluxes vanish towards zero activity, J_c as the square root of the O2 pressure and J_O2 in proportion to it, so the carrier's advantage over O2 grows without bound in the model. This holds against O2 only. Atomic O, omitted here, also varies as the square root of the O2 pressure and exceeds O2 below about 10⁻¹⁴ bar at 1273 K, which includes the whole dry regime. Measured against O2 and O together, the ratio levels off, at a few 10¹² for this pore.

*Wet limit, R ≫ 1 and D_w R2 ≫ D_H.* The hydrogen-bearing gas is mostly H2O, and the returning H2 is scarce:

G ≈ P_h K² D_H/[2 D_O p0 R1 R2 (R1 + R2)].

Now G varies as the power −3/2. As activity rises, O2 becomes more plentiful while the H2 needed for the return journey disappears.

The carrier flux itself is greatest between these limits. With r = R1/R2 fixed, J_c is proportional to R2/[(1 + rR2)(D_H + D_w R2)]. The reciprocal of this expression is

D_H/R2 + r D_w R2 + (D_w + r D_H).

Setting its derivative to zero gives r D_w R2² = D_H, or R1 R2 = D_H/D_w, here 3.0. For moderate r the largest carrier flux thus needs both gases in comparable amounts, whereas the advantage over O2 keeps growing towards lower activity.

**The numbers for a pore near nickel**

Take wall 2 at roughly the Ni/NiO equilibrium, p2 = 5×10⁻¹¹ bar, and wall 1 at ten times this pressure. Let P_h = 0.02 bar. The rough values ΔH = −250 kJ/mol and ΔS = −57 J/(mol K) give ΔG = −177 kJ/mol and K = 1.91×10⁷. Then R1 = 427 and R2 = 135, so the example lies in the wet regime.

The H2 pressure is 4.68×10⁻⁵ bar at wall 1 and 1.457×10⁻⁴ bar at wall 2, a difference of 9.89×10⁻⁵ bar. The H2O difference is larger by D_H/D_w, namely 2.98×10⁻⁴ bar. That is only about 1.5% of P_h, yet the O2 difference is just 4.5×10⁻¹⁰ bar. Hence

G = 1.3 × (2.98×10⁻⁴)/(2 × 4.5×10⁻¹⁰) = 1.3 × 3.3×10⁵ ≈ 4.3×10⁵.

The fluxes are J_c = 2.6×10⁻⁶ and J_O2 = 6.0×10⁻¹² mol/(cm² s). On average the pore holds about 8600 H2 molecules but only 0.025 O2 molecules. At most moments the pore therefore holds no O2 at all, and J_O2 is to be read as a time average.

**Where the advantage ends**

Setting G = 1 in the wet limit, with R1 = rR2, gives

R2³ = P_h K² D_H/[2 D_O p0 r(1 + r)].

For the same tenfold pressure ratio, r = √10, and the crossover lies at p2 = p0(R2/K)² ≈ 3×10⁻⁷ bar. Above it O2 carries more.

A low activity at wall 2 alone is not enough. If wall 2 stays at the Ni/NiO value but wall 1 is at 0.21 bar O2, as in air, G is about 0.001. O2 then wins by nearly three orders of magnitude. O2 is not dilute at that wall, so this figure is an estimate. With wall 2 at the Ni/NiO value and the same P_h, parity comes at about 3×10⁻⁴ bar O2 at wall 1. The carrier's advantage belongs to pores whose two walls both have sufficiently low activity, not to every channel that reaches the metal. The tenfold ratio over 20 µm is an assumed value. In NiO growing in air, with a vacancy concentration proportional to p^(1/4) to p^(1/6) and linear in depth, the activity rises tenfold within about 1% of the thickness or less and reaches the parity value at about 20 to 30% of it. At 20 µm from the metal in a 50 µm scale, wall 1 would then be at 10⁻³ to 5×10⁻³ bar and G only 0.05 to 0.3. A ratio as small as ten needs both walls close to the metal, or a pore whose own transport has flattened the activity gradient.

**Neglected effects and real scales**

Friction among the active gases and pressure-driven flow change J_c by 0.12% in a dusty-gas calculation for this pore, with a rough H2–H2O diffusivity of 11 cm²/s and viscosity of 5×10⁻⁵ Pa s. Lowering ΔG by 10 kJ/mol multiplies G by 0.40 at fixed wall pressures, because G varies nearly as 1/K in the wet regime. The radicals OH, O and H are omitted. In the example OH carries roughly 20 times the O2 flux but only about 5×10⁻⁵ of J_c, and including all three moves G, the crossover and the parity values by a few per cent at most.

Slow reaction at wall 1 matters more. Let g be the probability that an H2 molecule striking the pore's end face reacts. Kinetic theory gives the collision rate v̄_H h/(4Rg T), and the net reaction must vanish at h = w1/R1. Thus

J = g v̄_H (h1 − w1/R1)/(4Rg T) = D_H (h2 − h1)/(Rg T L).

Solving each equality for its pressure difference and adding them eliminates h1:

J Rg T [L/D_H + 4/(g v̄_H)] = h2 − w1/R1.

Wall 2 is still taken to be in equilibrium, so h2 = w2/R2. In the wet limit the right side is then almost unaffected by g, since w stays close to P_h at both walls. The flux is therefore J_c/(1 + g_h/g), with g_h = 4D_H/(v̄_H L) = 0.03. At g = 10⁻⁴ the carrier flux falls about 300-fold, but remains about 1400 times the O2 flux with ideal walls. Parity requires g ≈ 7×10⁻⁸. These figures hold for an inert side surface. In a real oxide pore that surface has 4L/d = 80 times the area of an end face and may also supply oxygen, so the flux reaching wall 2 can fall much less. With the same g = 10⁻⁴ on the side and its activity varying smoothly from p1 to p2, that flux is about 0.15 J_c. With fast reaction on the side it is about twice J_c, depending on the activity profile.

For a real NiO scale near 1000 °C, growth of roughly 0.1 to 1 µm/h is typical at thicknesses of tens of micrometres. With a molar volume of 11 cm³/mol, the carrier flux could feed about 1000 µm/h of NiO over the pore's cross-section, and O2 only 0.002 µm/h. The first figure is a transport capacity, not a predicted growth rate: oxide dissociation and transport through the solid must keep pace. The chosen P_h resembles the water-vapour pressure of humid room air, but the content of a closed pore may be far lower. Since G is proportional to P_h, a thousandfold reduction still leaves G near 430; parity comes at P_h ≈ 5×10⁻⁸ bar. Real pores are also irregular, and the wall formula omits end corrections, which lower purely free-molecular flow through a tube of these proportions by about 10%. The remaining values are in the numerical output.

Computed results

```
temperature: 1273 K
pore length: 20 um
pore diameter: 1 um
total gas pressure: 1 bar
P_h at outer wall: 0.02 bar
O2 pressure, outer wall: 5e-10 bar
O2 pressure, inner wall: 5e-11 bar
reaction enthalpy (rough): -250 kJ/mol
reaction entropy (rough): -57 J/(mol K)
reaction Gibbs energy: -177.4 kJ/mol
equilibrium constant K: 1.91e+07
H2: mean speed 3656 m/s; D in N2 10.00, Knudsen 12.19, pore 5.49 cm2/s
H2O: mean speed 1223 m/s; D in N2 3.30, Knudsen 4.08, pore 1.82 cm2/s
O2: mean speed 918 m/s; D in N2 2.60, Knudsen 3.06, pore 1.41 cm2/s
D of H2 in H2O (rough): 11 cm2/s
gas viscosity (rough): 5e-05 Pa s
H2O/H2 ratio R1, outer wall: 426.7
H2O/H2 ratio R2, inner wall: 134.9
H2 pressure, outer wall: 4.676e-05 bar
H2 pressure, inner wall: 1.457e-04 bar
H2O pressure, outer wall: 0.019953 bar
H2O pressure, inner wall: 0.019655 bar
H2O pressure difference: 2.979e-04 bar
H2 pressure difference: 9.890e-05 bar
O2 pressure difference: 4.500e-10 bar
carrier flux J_c: 2.566e-06 mol O/(cm2 s)
O2 flux J_O2: 5.976e-12 mol O/(cm2 s)
flux ratio G: 4.295e+05
mobility factor D_w/D_O: 1.3
pressure factor: 3.310e+05
NiO molar volume (rough): 11 cm3/mol
NiO growth fed by carrier: 1.02e+03 um/h
NiO growth fed by O2: 0.00237 um/h
mean number of O2 molecules in pore: 0.0246
mean number of H2 molecules in pore: 8.6e+03
slope d ln G/d ln p_O2, R << 1: -0.500
slope d ln G/d ln p_O2, R >> 1: -1.500
R1*R2 at peak carrier flux: 3.01
inner O2 pressure at peak carrier flux: 2.62e-15 bar
inner O2 pressure at crossover G = 1: 2.89e-07 bar
G, outer wall at 0.21 bar O2: 0.00135
dusty-gas change of J_c: 0.118 %
factor on G if Gibbs energy is 10 kJ/mol lower: 0.395
reaction probability g_h halving J_c: 0.03
reaction probability at parity with O2: 7e-08
```
